# Ligand-mediated d–d hopping and t2g–eg mixing in rotated octahedra

## Result

Two transition-metal ions share one oxygen. Each sits in a rigid, regular octahedron whose orientation is a rotation matrix, \(R_1\) or \(R_2\), and the d orbitals of each ion are referred to its own octahedral axes. The shared oxygen lies along the local axis \(+\mathbf n\) of metal 1 and \(-\mathbf n\) of metal 2. With \(\Delta=E_d-E_p>0\), the hopping through the oxygen is

\[
T_{12}=-\frac1\Delta D^{T}R_{12}D,\qquad R_{12}=R_1^{T}R_2,\qquad \cos\theta=-\mathbf n\cdot R_{12}\mathbf n ,
\tag{1}
\]

where \(\theta\) is the metal–oxygen–metal angle and \(D\) is the 3×5 table of pd hoppings for an untilted bond. Define

\[
t_\sigma=\frac{V_\sigma^2}{\Delta},\quad t_\pi=\frac{V_\pi^2}{\Delta},\quad g=\frac{V_\sigma V_\pi}{\Delta},\quad \varphi=180^\circ-\theta .
\]

For \(\mathbf n=\hat z\) and a pure tilt \(\varphi\) about \(y\), the nonzero elements are

\[
\begin{aligned}
T_{z^2,z^2}&=-t_\sigma\cos\varphi, & T_{xz,xz}&=-t_\pi\cos\varphi,\\
T_{yz,yz}&=-t_\pi, & T_{z^2,xz}&=-T_{xz,z^2}=g\sin\varphi .
\end{aligned}
\tag{2}
\]

Two hoppings shrink, one does not, and a coupling between \(t_{2g}\) and \(e_g\) appears that is zero for a straight bond. The angle \(\theta\) fixes the σσ element, but the π block also depends on any twist about the bond.

Equation (1) is a leading-order result for states near \(E_d\). It assumes orthonormal orbitals and neglects oxygen–oxygen hopping, direct d–d hopping, spin–orbit coupling and correlation.

## The pd block and its rotation

Take \(\mathbf n=\hat z\), and let \(V_\sigma\) and \(V_\pi\) be the hoppings when the d ion is displaced from the oxygen by \(+\hat z\). Symmetry about the bond conserves the angular momentum along it. The orbital \(3z^2-r^2\), written \(z^2\), has component 0 and couples to \(p_z\). The orbitals \(xz,yz\) have components ±1 and couple to \(p_x,p_y\). The orbitals \(xy\) and \(x^2-y^2\) have components ±2, which no p orbital has. Thus

\[
D_{z,z^2}=V_\sigma,\qquad D_{x,xz}=D_{y,yz}=V_\pi ,
\]

and all other entries vanish.

Reversing the bond direction reverses the sign of every entry, because p orbitals are odd under inversion and d orbitals even. Seen from the oxygen, metal 1 is displaced by \(-R_1\mathbf n\) and metal 2 by \(+R_2\mathbf n\). The three p orbitals transform as a vector, so their components in common axes follow from the local ones by multiplication with \(R_1\) or \(R_2\):

\[
C_1=-R_1D,\qquad C_2=+R_2D .
\tag{3}
\]

No rotation of d orbitals is needed, since they stay in their local frames.

Let \(d\) and \(p\) be the amplitudes and \(C\) the matrix of all couplings. The eigenvalue equations are

\[
\varepsilon d=H_d d+C^\dagger p,\qquad \varepsilon p=E_p p+Cd .
\]

The second gives \(p=Cd/(\varepsilon-E_p)\), and substitution in the first gives

\[
H(\varepsilon)=H_d+\frac{C^\dagger C}{\varepsilon-E_p}.
\tag{4}
\]

Within the pd model this is an identity. An ordinary hopping Hamiltonian follows by fixing \(\varepsilon\) in the denominator. I set it to the bare \(t_{2g}\) level \(E_d\), so that the denominator is \(\Delta\). This suits states near \(E_d\). If the bare \(e_g\) level lies higher by \(\delta\), the denominator there is \(\Delta+\delta\). The upper, \(e_g\)-like levels of the fixed-energy Hamiltonian are then too high; they serve here only to find the effect of \(e_g\) on the lower levels. The off-diagonal block for the pair is then

\[
T_{12}=\frac{C_1^TC_2}{\Delta}=-\frac{D^TR_1^TR_2D}{\Delta},
\]

which is (1). For the angle, the unit vectors from the oxygen to the metals are \(-R_1\mathbf n\) and \(R_2\mathbf n\). Their scalar product is \(-\mathbf n\cdot R_1^TR_2\mathbf n\).

## Tilt and twist

Write \(R\) for \(R_{12}\). Multiplying out (1) for \(\mathbf n=\hat z\) gives

\[
\begin{aligned}
T_{z^2,z^2}&=-t_\sigma R_{zz}, & T_{iz,jz}&=-t_\pi R_{ij},\\
T_{z^2,jz}&=-gR_{zj}, & T_{iz,z^2}&=-gR_{iz},
\end{aligned}
\qquad i,j\in\{x,y\}.
\tag{5}
\]

A tilt about \(y\) has

\[
R=\begin{pmatrix}\cos\varphi&0&\sin\varphi\\0&1&0\\-\sin\varphi&0&\cos\varphi\end{pmatrix},
\]

and inserting it in (5) gives (2). The \(yz\) orbitals use the oxygen orbital \(p_y\), normal to the plane of bending. The tilt leaves that orbital unchanged, so their hopping does not fall.

A twist \(\chi\) about the bond has \(R_{zz}=1\), \(R_{xx}=R_{yy}=\cos\chi\) and \(R_{xy}=-R_{yx}=-\sin\chi\). The bond remains straight, yet \(T_{xz,xz}=-t_\pi\cos\chi\) and \(T_{xz,yz}=t_\pi\sin\chi\). A parametrization by \(\theta\) alone misses this.

The total strength of the \(t_{2g}\)–\(e_g\) coupling does depend on \(\theta\) alone. Since \(R_{zz}=\cos\varphi\) and each row of a rotation matrix has unit length,

\[
\sqrt{T_{z^2,xz}^2+T_{z^2,yz}^2}=|g|\sqrt{1-R_{zz}^2}=|g|\sin\varphi .
\]

For small \(\varphi\) this coupling is linear in \(\varphi\), while the loss of direct hopping is quadratic. The coupling acts on a well-separated level in second order, so both change the energies at order \(\varphi^2\). Neither may be dropped on the ground that the angle is small.

Equation (1) was tested against three-dimensional quadrature of overlaps between rotated Gaussian p and d orbitals. Overlaps obey the same two-centre symmetry as pd hoppings. The frames were turned by 0.2 and −0.3 rad about an axis normal to the bond, then about the bond, and then by two general rotations. The largest relative deviation was \(2\times10^{-15}\).

## A layer with alternating rotations

Consider a square layer of corner-sharing octahedra turned by \(+\alpha\) on sublattice A and \(-\alpha\) on B about the layer normal \(z\). Each metal has four shared oxygens in the plane and two unshared apical ones. With metal–oxygen distance \(d\), the vector between neighbouring metals along \(x\) is

\[
d(R_A+R_B)\hat x=2d\cos\alpha\,\hat x,
\]

and likewise along \(y\), so the rigid octahedra fit together. The relative rotation is \(2\alpha\), hence \(\theta=180^\circ-2\alpha\).

Let \(W=C^\dagger C\), \(c=\cos2\alpha\) and \(s=\sin2\alpha\). Wavevectors are in units of the inverse metal–metal distance, and

\[
u=\cos k_x+\cos k_y,\qquad w=\cos k_x-\cos k_y .
\]

**On-site terms.** Each \(t_{2g}\) orbital has π coupling to four ligands, giving \(4V_\pi^2\). The \(e_g\) orbitals that point along the local axes are

\[
a_z=z^2,\qquad a_{x}=-\tfrac12z^2+\tfrac{\sqrt3}2(x^2-y^2),\qquad a_{y}=-\tfrac12z^2-\tfrac{\sqrt3}2(x^2-y^2).
\]

Two ligands lie on each axis. The \(z^2\) term is \(2V_\sigma^2(1+\tfrac14+\tfrac14)=3V_\sigma^2\), the \(x^2-y^2\) term is \(2V_\sigma^2(\tfrac34+\tfrac34)=3V_\sigma^2\), and the cross terms cancel. A rigid rotation therefore creates no on-site mixing in the local frame; the mixing lies in the hopping.

**Scalar products.** The local axes are \(\hat x_A=(\cos\alpha,\sin\alpha)\) and \(\hat y_A=(-\sin\alpha,\cos\alpha)\), with \(\alpha\to-\alpha\) for B. Therefore

\[
\hat x_A\!\cdot\hat x_B=\hat y_A\!\cdot\hat y_B=c,\qquad \hat x_A\!\cdot\hat y_B=s,\qquad \hat y_A\!\cdot\hat x_B=-s .
\]

Each contribution to \(W\) between neighbours is minus the product of the two pd hoppings and the relevant scalar product.

**Hopping within each set.** On an \(x\) bond, \(xy\) uses the local \(p_y\); on a \(y\) bond it uses \(p_x\). Both give \(-V_\pi^2c\), and the two directions of each bond sum to \(-2V_\pi^2cu\). For \(e_g\), the element between \(a_x\) orbitals on an \(x\) bond, or \(a_y\) orbitals on a \(y\) bond, is \(-V_\sigma^2c\). Expanding these orbitals gives

\[
-\tfrac32V_\sigma^2cu,\qquad -\tfrac12V_\sigma^2cu,\qquad +\tfrac{\sqrt3}{2}V_\sigma^2cw
\]

for \(x^2-y^2\), for \(z^2\) and for their cross term.

**Mixing.** From \(xy\) on A to \(a_x\) on B along \(x\) the element is \(-V_\pi V_\sigma(-s)=V_\sigma V_\pi s\). To \(a_y\) along \(y\) it is \(-V_\sigma V_\pi s\). Expanding \(a_x,a_y\) and summing over the four neighbours gives

\[
M_{x^2-y^2}=\sqrt3\,V_\sigma V_\pi su,\qquad M_{z^2}=-V_\sigma V_\pi sw .
\]

From \(xy\) on B to \(e_g\) on A the signs reverse, because \(s\) does. This alternation changes the wavevector by \(Q=(\pi,\pi)\). With \(|xy,k\rangle=(A+B)/\sqrt2\) and \(|e,k+Q\rangle=(A-B)/\sqrt2\), the element is \(\tfrac12[-M+(-M)]=-M\), whereas between states of equal \(k\) it is \(\tfrac12[M-M]=0\).

At \(k+Q\) both \(u\) and \(w\) change sign in the \(e_g\) terms. In the order \(xy\) at \(k\), then \(x^2-y^2\) and \(z^2\) at \(k+Q\),

\[
\begin{aligned}
W_{11}&=V_\pi^2(4-2cu), & W_{12}&=-\sqrt3\,V_\sigma V_\pi su,\\
W_{22}&=V_\sigma^2(3+\tfrac32cu), & W_{13}&=V_\sigma V_\pi sw,\\
W_{33}&=V_\sigma^2(3+\tfrac12cu), & W_{23}&=-\tfrac{\sqrt3}2V_\sigma^2cw .
\end{aligned}
\tag{6}
\]

The \(xz\) and \(yz\) orbitals are odd under reflection in the layer and do not mix with these three. In the plane they use the oxygen \(p_z\), which the rotation leaves alone, so they keep \(W=V_\pi^2(4-2\cos k_i)\) with \(i=x\) or \(y\).

## Solving for the bands

Put the bare \(t_{2g}\) level at zero, the bare \(e_g\) level at \(\delta\ge0\), and \(E_p=-\Delta\). The fixed-energy Hamiltonian is \(\mathrm{diag}(0,\delta,\delta)+W/\Delta\). The pd model itself requires

\[
\varepsilon=\lambda_j(\varepsilon),\qquad \lambda_j(\varepsilon)=\text{eigenvalue } j \text{ of } \mathrm{diag}(0,\delta,\delta)+\frac{W}{\varepsilon+\Delta}.
\tag{7}
\]

Since \(W=C^\dagger C\) has no negative eigenvalues, \(\lambda_j\) is non-negative and does not increase with \(\varepsilon\) above \(-\Delta\). The left side of (7) increases, so each \(j\) has one root there, and bisection finds it. For \(xz\) and \(yz\), (7) is quadratic:

\[
\varepsilon=-\frac\Delta2+\sqrt{\frac{\Delta^2}4+V_\pi^2(4-2\cos k_i)} .
\]

These formulas were tested against diagonalization of the 34-orbital pd matrix at six random wavevectors, with rotations between 0.05 and 0.35 rad and the parameters of the example below. All ten d-type levels agreed within \(10^{-14}\) eV.

If oxygen weights are needed, \(p=Cd/(\varepsilon+\Delta)\) gives the norm \(d^\dagger d+d^\dagger Wd/(\varepsilon+\Delta)^2\). The d eigenvector of (7) must be divided by its square root.

## Band edges: narrowing and mixing together

At Γ, \(u=2\) and \(w=0\), so \(z^2\) separates from \(xy\). Using \(1-c=2\sin^2\alpha\) and \(1+c=2\cos^2\alpha\),

\[
W_{11}=8V_\pi^2\sin^2\alpha\equiv A,\quad W_{22}=6V_\sigma^2\cos^2\alpha\equiv B,\quad W_{12}^2=12V_\sigma^2V_\pi^2s^2=AB .
\]

At \(M=(\pi,\pi)\), \(u=-2\), and \(\sin^2\alpha\) and \(\cos^2\alpha\) change places in \(A\) and \(B\). In both cases the 2×2 block has zero determinant: \(W=\mathbf b\mathbf b^T\) with \(b_1^2=A\), \(b_2^2=B\). One combination of oxygen orbitals serves both d orbitals. Writing (7) as \((\varepsilon-H_d)\mathbf x=\mathbf b(\mathbf b\cdot\mathbf x)/(\varepsilon+\Delta)\), solving for \(\mathbf x\) and projecting on \(\mathbf b\) gives

\[
\varepsilon+\Delta=\frac A\varepsilon+\frac B{\varepsilon-\delta}.
\tag{8}
\]

When \(\delta=0\), a vector orthogonal to \(\mathbf b\) has no oxygen coupling and stays at \(\varepsilon=0\). Narrowing alone would raise the \(xy\) bottom at Γ to \(8t_\pi\sin^2\alpha\) at fixed energy, or to the slightly smaller positive root of \(\varepsilon(\varepsilon+\Delta)=A\) in the full model; in both cases mixing cancels the rise. Diagonalization of the pd matrix at rotations of 0.1, 0.2 and 0.3 rad confirmed the zero level within \(10^{-9}\) eV.

For \(\delta>0\), the fixed-energy 2×2 block has determinant \((A/\Delta)\delta\), so its levels at Γ obey

\[
E_-=\frac{8t_\pi\sin^2\alpha\;\delta}{E_+}.
\tag{9}
\]

As \(\delta\to\infty\), \(E_+/\delta\to1\) and the narrowing-only result returns.

At fixed energy the mixing element has the same size, \(m=2\sqrt3|g|s\), at Γ and M. If \(x^2-y^2\) lies above \(xy\) by \(G>0\) before mixing, the lower level falls by

\[
\sqrt{G^2/4+m^2}-G/2 ,
\]

which decreases with \(G\). From the diagonal elements, \(G_\Gamma-G_M=(6t_\sigma+8t_\pi)c\), positive for \(\alpha<45^\circ\). In the fixed-energy Hamiltonian the level at M thus falls further than the one at Γ, and mixing reduces their separation. The condition is \(G_M>0\), or

\[
\delta>8t_\pi\cos^2\alpha-6t_\sigma\sin^2\alpha .
\]

For smaller \(\delta\), the lower level at M is mainly \(x^2-y^2\), the \(xy\)-like level is pushed up, and "the width of the \(xy\) band" loses its simple meaning.

This comparison of Γ and M does not carry over to the full model for every \(\delta\). Let \(\varepsilon_0\) be the level without mixing, so that \(\varepsilon_0(\varepsilon_0+\Delta)=A\). When \(\delta\) is much larger than the other energies, (8) gives a fall of

\[
\frac{AB}{\delta(\varepsilon_0+\Delta)(2\varepsilon_0+\Delta)} .
\]

The product \(AB\) is the same at both points, but \(\varepsilon_0\) is larger at M. There the level at Γ falls further, and mixing slightly increases the separation. The full model must therefore be solved for the parameters at hand.

## Worked example

Take \(V_\sigma=-2\) eV, \(V_\pi=1\) eV, \(\Delta=4\) eV, \(\delta=2.5\) eV, \(d=0.20\) nm and \(\alpha=10^\circ\). Then \(t_\sigma=4/4=1\) eV, \(t_\pi=1/4=0.25\) eV, \(g=-2/4=-0.5\) eV and \(\theta=160^\circ\). The comparison with straight bonds holds \(d\) and the pd hoppings fixed; the metal–metal distance falls from 0.400 to 0.394 nm.

For one bond tilted to 160°, (2) gives \(-0.940\) eV for σσ and \(-0.235\) eV for π in the bending plane. The other π hopping stays at \(-0.250\) eV. The mixing is \(-0.5\sin20^\circ=-0.171\) eV, while the in-plane π hopping has lost 0.015 eV.

In the layer at fixed energy:

- At Γ, the \(xy\) diagonal is \(8(0.25)\sin^210^\circ=0.060\) eV and \(E_+=8.361\) eV. Equation (9) gives \(0.0603\times2.5/8.361=0.018\) eV. Mixing removes about 70% of the rise.
- At M, the diagonals are 1.940 and 2.681 eV and \(m=0.592\) eV. The levels are \(2.310\pm\sqrt{0.371^2+0.592^2}\), or 1.61 and 3.01 eV. The lower has 23% \(x^2-y^2\) weight.

The \(xy\) branch, meaning the lowest level of the three-orbital block, has these widths on a 25×25 grid over \(0\le k_x,k_y\le\pi\):

| Case | Fixed energy (eV) | Full pd (eV) |
|---|---:|---:|
| Straight bonds | 2.000 | 1.464 |
| Rotated, mixing off | 1.879 | 1.370 |
| Rotated, mixing on | 1.614 | 1.293 |

"Mixing off" means \(W_{12}=W_{13}=0\). At fixed energy this width is \(8t_\pi\cos20^\circ\). Mixing raises the narrowing from 6.0% to 19.3% at fixed energy, and from 6.4% to 11.7% in the full model.

The fixed-energy maximum, 1.632 eV, lies not at M but about \(0.2\pi\) from it. The slope of the lower level with respect to \(u\) at M shows why. The diagonal elements contribute \(0.765(-0.470)+0.235(1.410)\approx-0.03\) eV. The off-diagonal element contributes \(2\sqrt{0.765\times0.235}\times0.296\approx0.25\) eV. The sum is positive and \(u\) increases on leaving M, so the energy first rises. In the full model the levels at Γ and M, 0.018 and 1.311 eV, already differ by the grid width, and no such displacement is resolved.

## Accuracy and neglected effects

**Fixed denominator.** Expanding \(1/(\varepsilon+\Delta)\approx1/\Delta-\varepsilon/\Delta^2\), with \(\varepsilon\approx W_{11}/\Delta\) on the \(xy\) branch, gives a leading error \(W_{11}^2/\Delta^3\), of fourth order in the pd hoppings. At \(k=(1.0,0.6)\), reducing both hoppings from 0.1 to 0.05 of their example values cut the error by a factor of 15.9, against the expected 16. At full strength the approximation is good at the band bottom, where \(\varepsilon\approx0\), and poor at the top. Relative to the full model, it overestimates the width by 37% for straight bonds and 25% for rotated ones. Use (7) when the whole band matters.

**Oxygen–oxygen hopping.** Adding hoppings of 0.6 eV (σ) and −0.15 eV (π) along the octahedron edges changes the full widths to 1.195 eV straight and 1.083 eV rotated. The rotated width drops by 16%, and the narrowing becomes 9.3%.

**Spin–orbit coupling.** A constant of 0.2 eV lowers the Γ bottom of the rotated layer by 0.052 eV, more than the 0.018 eV that rotation leaves there. The straight layer is lowered by nearly the same amount, so the rise from straight to rotated survives, but it should not be read as a prediction of the absolute band edge. The rise is also below the thermal energy at 300 K, 0.026 eV.

**Correlation.** A rough on-site repulsion of 2 eV is 1.5 times the full rotated width. These one-electron bands therefore cannot decide between a metal and an insulator.

The geometry and the order of magnitude of the parameters correspond to Sr2RhO4, a layered 4d oxide whose octahedra rotate about the layer normal, with an in-plane angle of roughly 160°. The parameters are round values, not a fit, and the full width of 1.3 eV should not be read as the width in this material. It depends strongly on \(V_\pi\): raising \(V_\pi\) from 1.0 to 1.4 eV widens the full \(xy\) band for straight bonds from 1.46 to 2.4 eV. The real octahedra are not perfectly regular, and more distant ions can add on-site mixing; neither effect is sized here. Of the omissions that were sized for the width, oxygen–oxygen hopping moves it by the 16% given above. For a quantitative material model, \(\delta\) and the pd hoppings should be fitted to a band calculation with oxygen–oxygen hopping included. Changes of bond length must then enter through \(V_\sigma\) and \(V_\pi\), separately from the angular factors in (1). The numerical output lists the remaining angles and intermediate values.

## Values computed for the example and the checks

```
pd hoppings: V_sigma = -2.00 eV, V_pi = 1.00 eV
d-p gap = 4.00 eV, bare e_g-t2g gap delta = 2.50 eV
t_sigma = 1.000 eV, t_pi = 0.250 eV, g = -0.500 eV
rotation alpha = 10.0 deg, M-O-M angle = 160.0 deg
M-O distance = 0.200 nm, M-M distance = 0.3939 nm
Hopping in eV for a bond along z, tilt about y:
angle(deg)  z2-z2   xz-xz   yz-yz   z2-xz
   180    -1.0000 -0.2500 -0.2500  0.0000
   170    -0.9848 -0.2462 -0.2500 -0.0868
   160    -0.9397 -0.2349 -0.2500 -0.1710
   150    -0.8660 -0.2165 -0.2500 -0.2500
   140    -0.7660 -0.1915 -0.2500 -0.3214
Fixed-energy model of the rotated layer:
Gamma: xy diagonal = 0.0603 eV, x2-y2 diagonal = 8.3191 eV
Gamma: mixing = 0.5924 eV, levels = 0.0180 and 8.3614 eV
Gamma: x2-y2 weight of lower level = 0.51 %
M: xy diagonal = 1.9397 eV, x2-y2 diagonal = 2.6809 eV
M: mixing = 0.5924 eV, levels = 1.6115 and 3.0091 eV
M: x2-y2 weight of lower level = 23.48 %
xy-branch minimum = 0.0180 eV, maximum = 1.6318 eV
width, straight bonds = 2.000 eV
width, rotated, mixing off = 1.879 eV
width, rotated, mixing on = 1.614 eV
narrowing: mixing off = 6.0 %, on = 19.3 %
Full pd model (no fixed-energy approximation):
lower xy-type level: Gamma = 0.0180 eV, M = 1.3108 eV
width, straight bonds = 1.464 eV
width, rotated, mixing off = 1.370 eV
width, rotated, mixing on = 1.293 eV
narrowing: mixing off = 6.4 %, on = 11.7 %
fixed-energy width excess: straight = 36.6 %, rotated = 24.8 %
Sizes of neglected effects:
pp hoppings used: sigma = 0.60 eV, pi = -0.15 eV
width with pp: straight = 1.195 eV, rotated = 1.083 eV
narrowing with pp = 9.3 %
spin-orbit constant used = 0.20 eV, shift of Gamma bottom = -0.0520 eV
thermal energy at 300 K = 0.0259 eV
rough repulsion used = 2.0 eV, ratio to full rotated width = 1.55
largest relative quadrature error = 2.1e-15
largest band-formula error = 7.8e-15 eV
fixed-energy error ratio on halving V = 15.91
```
